\textbf{Lecturer:} A Curie line that runs into a solvus leaves a mark on the solvus. Take a model of Co-rich Co--W at fixed pressure and zero magnetic field. Phase $m$ is a substitutional solid solution with a Curie line. Phase $s$ is a compound richer in tungsten with no transition nearby: the spectator. The point where the Curie line meets the solvus is the critical end point $e$.

\textbf{Student:} A solvus is where two free energies are equal. The compound knows nothing about magnetism, so why should the solvus?

\textbf{Lecturer:} Because one of the two free energies is singular. To compare them we need the right potential. Let $x$ be the atomic fraction of W, $g(T,x)$ the Gibbs energy per atom, and $\mu=\mu_{\mathrm W}-\mu_{\mathrm{Co}}$. Define
\begin{equation}
\omega(T,\mu)=g-\mu x,\qquad d\omega=-s\,dT-x\,d\mu ,
\label{pot}
\end{equation}
with $s$ the entropy per atom. Since $g=(1-x)\mu_{\mathrm{Co}}+x\mu_{\mathrm W}$, we have $\omega=\mu_{\mathrm{Co}}$. Coexistence requires equal $\mu_{\mathrm{Co}}$ and equal $\mu_{\mathrm W}$, which means equal $\omega$ at the same $T$ and $\mu$. The solvus is therefore a curve $\mu_\sigma(T)$ fixed by $\omega_m=\omega_s$.

\textbf{Student:} And what do you assume about the two potentials?

\textbf{Lecturer:} Four premises, in a neighbourhood of $e$ that includes a slight continuation of each phase past the solvus. First, $\omega_s(T,\mu)$ is analytic. Second,
\begin{equation}
\omega_m=\omega_0(T,\mu)-K_\pm|\tau|^{2-\alpha},\qquad
\tau=\frac{T-T_c(\mu)}{T_e},
\label{sing}
\end{equation}
where $\omega_0$ and the Curie temperature $T_c(\mu)$ are analytic, $T_c(\mu_e)=T_e$, and $K_\pm$ are constants. The upper sign belongs to $\tau>0$, the paramagnetic side. The exponent satisfies $\alpha<1$ and is either zero or not an integer. Third, $D\equiv x_s-x_e>0$, both compositions being taken at $e$. Fourth, the solvus crosses the Curie line and is not tangent to it.

\textbf{Student:} If $\alpha=0$, then $|\tau|^2$ is analytic, and I can shift it between $\omega_0$ and $K_\pm$.

\textbf{Lecturer:} Right, so that case needs a convention: $\omega_0$ is then the continuation of the paramagnetic potential, and $K_+=0$. Landau theory gives this form. Let $M$ be the magnetisation, with constants $a,b>0$, and minimise
\begin{equation}
\omega_0+\tfrac12 a\,(T-T_c)M^2+\tfrac14 b\,M^4 .
\end{equation}
Above $T_c$ the minimum is at $M=0$. Below it, $M^2=a(T_c-T)/b$, and substitution gives
\begin{equation}
\omega_m=\omega_0-\frac{a^2(T_c-T)^2}{4b}.
\label{landau}
\end{equation}
Hence $\alpha=0$, $K_+=0$ and $K_-=a^2T_e^2/(4b)$.

\textbf{Student:} How do the $K_\pm$ relate to a specific heat? And with what held fixed?

\textbf{Lecturer:} With $\mu$ held fixed. From (\ref{pot}), $C_\mu=T(\partial s/\partial T)_\mu=-T\,\partial^2\omega/\partial T^2$. Differentiating the singular term in (\ref{sing}) twice at $\mu=\mu_e$, and setting the prefactor $T$ to $T_e$ at leading order, gives
\begin{equation}
C_{\mu}^{\mathrm{sing}}=A_\pm|\tau|^{-\alpha},\qquad
A_\pm=\frac{(2-\alpha)(1-\alpha)K_\pm}{T_e}.
\label{heat}
\end{equation}
The factor is the same on both sides, so $K_+/K_-=A_+/A_-$ whenever $K_-\neq0$. In mean field, $A_-$ is the jump $\Delta C$ of $C_\mu$, and $K_-=\tfrac12 T_e\,\Delta C$.

\textbf{Student:} Now the solvus. You need $\tau$ to find $\mu_\sigma$, but $\tau$ contains $\mu_\sigma$. That looks circular.

\textbf{Lecturer:} It is an implicit equation, and we can control it. Put $\Delta=\omega_0-\omega_s$, which is analytic. Coexistence reads
\begin{equation}
\Delta(T,\mu_\sigma)=K_\pm|\tau|^{2-\alpha}.
\label{coex}
\end{equation}
Because $2-\alpha>1$, the right side and its first derivatives vanish at $e$. There, by (\ref{pot}), $\partial\Delta/\partial\mu=-x_e+x_s=D\neq0$. The implicit function theorem then gives a unique, continuously differentiable $\mu_\sigma(T)$ through $e$. It also gives an analytic reference curve $\mu_0(T)$ that solves $\Delta(T,\mu_0)=0$. Both have the same slope at $e$,
\begin{equation}
\mu_0'(T_e)=\frac{s_e-s_s}{D},
\label{slope}
\end{equation}
where $s_e$ and $s_s$ are the entropies of solution and compound at $e$.

\textbf{Student:} So the two curves touch at $e$. How far apart are they nearby?

\textbf{Lecturer:} Let $t=(T-T_e)/T_e$. Equal slopes mean $\mu_\sigma-\mu_0=o(t)$, so on the solvus
\begin{equation}
\tau=c\,t+o(t),\qquad c=1-T_c'(\mu_e)\,\mu_0'(T_e).
\label{cdef}
\end{equation}
The fourth premise is $c\neq0$. Expanding the left side of (\ref{coex}) about $\mu_0$ gives $D(\mu_\sigma-\mu_0)$ at leading order. Take $c>0$, which means that heating along the solvus leads into the paramagnetic phase. Then
\begin{equation}
\mu_\sigma(T)=\mu_0(T)+X_\pm|t|^{2-\alpha}+o(|t|^{2-\alpha}),\qquad
X_\pm=\frac{K_\pm c^{\,2-\alpha}}{D},
\label{X}
\end{equation}
with the upper sign for $t>0$. Since $c$ and $D$ are common to both sides,
\begin{equation}
\frac{X_+}{X_-}=\frac{K_+}{K_-}=\frac{A_+}{A_-}\qquad(K_-\neq0).
\label{ratio}
\end{equation}

\textbf{Student:} And if $c<0$?

\textbf{Lecturer:} Then $t>0$ is the ferromagnetic side. You replace $c$ by $|c|$ in (\ref{X}) and exchange $K_+$ with $K_-$, so the ratio becomes $A_-/A_+$, provided $K_+\neq0$. The labels must follow the phase, not the thermometer.

\textbf{Student:} In mean field that is a term in $t^2$ on one side. The curve $\mu_\sigma(T)$ has no kink, yet a phase diagram is drawn in composition. What do I see there?

\textbf{Lecturer:} One power less. The composition of the solution is $x=-\partial\omega_m/\partial\mu$ at fixed $T$, and $\partial\tau/\partial\mu=-T_c'/T_e$. Differentiating (\ref{sing}) gives
\begin{equation}
x=-\frac{\partial\omega_0}{\partial\mu}
-(2-\alpha)K_\pm\frac{T_c'}{T_e}\,\mathrm{sgn}(\tau)\,|\tau|^{1-\alpha}.
\label{xgen}
\end{equation}
Evaluate this on the solvus. In the first term, replacing $\mu_\sigma$ by $\mu_0$ costs order $|t|^{2-\alpha}$, which is of higher order than $|t|^{1-\alpha}$. In the second, $\tau$ becomes $ct$. For $c>0$,
\begin{equation}
x_\sigma(T)=x_0(T)+Y_\pm|t|^{1-\alpha}+o(|t|^{1-\alpha}),\qquad
Y_\pm=\mp(2-\alpha)K_\pm\frac{T_c'(\mu_e)}{T_e}\,c^{\,1-\alpha},
\label{Y}
\end{equation}
where $x_0(T)=-\partial\omega_0/\partial\mu$ on $\mu_0(T)$ is analytic.

\textbf{Student:} The sign alternates, so $Y_+/Y_-$ is not $A_+/A_-$.

\textbf{Lecturer:} It is $-A_+/A_-$, if $T_c'(\mu_e)\neq0$ and $K_-\neq0$. The minus sign comes from differentiating $|\tau|$. The singular part of the slope $dx_\sigma/dT$ scales as $|t|^{-\alpha}$. For $0<\alpha<1$ it diverges on any side where $Y_\pm\neq0$; for $\alpha<0$ it vanishes at $e$, and the slope is continuous. For $\alpha=0$ it is a constant, present below $T_e$ and absent above. With $K_-=\tfrac12T_e\Delta C$, (\ref{Y}) gives $Y_-=\Delta C\,T_c'c$, and since $|t|=-t$ below $T_e$,
\begin{equation}
\left.\frac{dx_\sigma}{dT}\right|_{T_e^-}-\left.\frac{dx_\sigma}{dT}\right|_{T_e^+}
=-\frac{Y_-}{T_e}=-\frac{\Delta C\,T_c'(\mu_e)\,c}{T_e}.
\label{break}
\end{equation}
That is the break of slope.

\textbf{Student:} Put numbers in. I want to see the kink in the Co--W model.

\textbf{Lecturer:} Then every parameter is an assumption of the model. Assume an end point at $T_e=$ 1000 K and $x_e=$ 0.05, a compound of fixed composition $x_s=$ 0.25, a mean-field jump $\Delta C=$ 1 $k_{\mathrm B}$ per atom, and $T_c'=-$1000 K/eV, constant. Let the paramagnetic solution be ideal, with the pure end states on its lattice as zero of energy:
\begin{equation}
\omega_0=-k_{\mathrm B}T\ln\!\left(1+e^{\mu/k_{\mathrm B}T}\right),\qquad
-\frac{\partial\omega_0}{\partial\mu}=\frac{1}{1+e^{-\mu/k_{\mathrm B}T}} .
\label{ideal}
\end{equation}
For the compound take $\omega_s=g_s-\mu x_s$ with $g_s$ independent of temperature, so $s_s=0$.

\textbf{Student:} What fixes $g_s$?

\textbf{Lecturer:} The end point must lie on the solvus. The composition gives $\mu_e=k_{\mathrm B}T_e\ln[x_e/(1-x_e)]=-$0.254 eV, and then $g_s=k_{\mathrm B}T_e\ln(1-x_e)+\mu_ex_s=-$67.9 meV per atom. The entropy at $e$ is $s_e=-k_{\mathrm B}[x_e\ln x_e+(1-x_e)\ln(1-x_e)]=$ 0.199 $k_{\mathrm B}$. From (\ref{slope}) and (\ref{cdef}), $\mu_0'=$ 0.0855 meV/K and $c=$ 1.09, which is positive. Equation (\ref{X}) gives $X_+=0$ and $X_-=$ 0.254 eV.

\textbf{Student:} And the slopes of the solvus?

\textbf{Lecturer:} Above $T_e$, differentiate (\ref{ideal}) along $\mu_0(T)$:
\begin{equation}
\left.\frac{dx_\sigma}{dT}\right|_{T_e^+}
=\frac{x_e(1-x_e)}{k_{\mathrm B}T_e}\left(\mu_0'-\frac{\mu_e}{T_e}\right).
\end{equation}
This is 0.187 at.\% per 10 K. The break (\ref{break}) adds 0.0935 at.\% per 10 K, so the slope just below $T_e$ is 0.281 at.\% per 10 K.

\textbf{Student:} Those are limits at one point. Does the full coexistence condition agree a little way down?

\textbf{Lecturer:} Go 20 K below $T_e$. The leading term $X_-t^2$ shifts $\mu_\sigma$ by 0.102 meV; solving (\ref{coex}) numerically gives 0.0983 meV. At that temperature the solvus lies at 4.45 at.\% W, whereas the continued paramagnetic solvus lies at 4.64 at.\% W. In this model ferromagnetic order lowers the solubility of tungsten, and the solvus turns at the Curie line.